# Kapitza conductance in Landauer form and its $T^3$ law

## 1. Premises and conventions

Two solids fill the half-spaces $z<0$ (solid 1) and $z>0$ (solid 2) and touch at the plane $z=0$ over an area $A$. The heat flux $q$ is the power per area that crosses this plane, counted positive from solid 1 to solid 2. The derivation rests on the following premises.

1. Phonons carry all the heat that crosses the interface.
2. The lattice motion is harmonic, so scattering at the interface conserves the frequency $\omega$. The interface neither stores nor absorbs energy.
3. Phonons that travel towards the interface in solid $i$ occupy independent modes with the mean number
$$n(\omega,T_i)=\frac{1}{e^{\hbar\omega/k_BT_i}-1}. \tag{1}$$
The temperatures $T_1$ and $T_2$ are therefore those of the incident phonons.
4. The spectrum of each solid is isotropic. Branch $j$ of solid $i$ has a wavenumber $k_{ij}(\omega)$ that grows with frequency, a group speed $v_{ij}=d\omega/dk_{ij}>0$ directed along the wavevector, and a density of states $D_{ij}(\omega)$ per volume and per angular frequency. Where a branch has no state at $\omega$, its $k_{ij}$ and $D_{ij}$ are set to zero.
5. The transmission of the interface does not depend on $T_1$ or $T_2$.

Let $\mu$ between 0 and 1 be the magnitude of the cosine of the angle between the wavevector and the interface normal. The transmission $\alpha_{ij}(\omega,\mu)$ is the fraction of the energy of an incident phonon that leaves into the other solid. It is summed over all outgoing branches and directions and averaged over the azimuth of incidence. Its flux-weighted integral is
$$\Gamma_{ij}(\omega)=\int_0^1\alpha_{ij}(\omega,\mu)\,\mu\,d\mu . \tag{2}$$
Since $0\le\alpha_{ij}\le1$, it follows that $0\le\Gamma_{ij}\le\tfrac12$. A fully transmitting interface has $\Gamma_{ij}=\tfrac12$ in this convention.

The Kapitza conductance per area is defined by
$$G(T)=\lim_{T_1,T_2\to T}\frac{q}{T_1-T_2}, \tag{3}$$
and the Kapitza resistance is $R_K=1/G$.

## 2. The one-sided flux

In an isotropic solid the states of branch $j$ are spread evenly over the full solid angle $4\pi$. The number of states per volume with frequency in $d\omega$ and direction in $d\Omega$ is thus $D_{1j}\,d\omega\,d\Omega/4\pi$. Phonons in these states approach the interface with the normal velocity $v_{1j}\mu$, and each delivers the energy $\hbar\omega\,\alpha_{1j}$ to solid 2 on average.

The directions that lead towards the interface form a hemisphere. Integration over the azimuth turns $d\Omega$ into $2\pi\,d\mu$, so the power per area sent from solid 1 into solid 2 is
$$q_{1\to2}=\sum_j\int_0^\infty d\omega\,\hbar\omega\,n(\omega,T_1)\,v_{1j}D_{1j}\int_0^1\frac{2\pi\,d\mu}{4\pi}\,\mu\,\alpha_{1j}.$$
With definition (2) this becomes
$$q_{1\to2}=\frac12\sum_j\int_0^\infty d\omega\,\hbar\omega\,v_{1j}D_{1j}\,n(\omega,T_1)\,\Gamma_{1j}(\omega). \tag{4}$$
The factor $\tfrac12$ comes from the ratio $2\pi/4\pi$. The projection on the normal is contained in $\Gamma_{1j}$.

## 3. Counting channels

The density of states in wavevector space is $1/(2\pi)^3$ per volume for each branch. A shell of radius $k_{1j}$ gives
$$D_{1j}\,d\omega=\frac{4\pi k_{1j}^2\,dk_{1j}}{(2\pi)^3}=\frac{k_{1j}^2}{2\pi^2}\,dk_{1j},$$
and division by $dk_{1j}$ yields
$$v_{1j}D_{1j}=\frac{k_{1j}^2}{2\pi^2}. \tag{5}$$
The group speed has dropped out of the product. Insertion into (4) gives
$$q_{1\to2}=\frac1A\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,n(\omega,T_1)\,\mathcal T_1(\omega),\qquad
\mathcal T_1=\frac{A}{2\pi}\sum_jk_{1j}^2\,\Gamma_{1j}. \tag{6}$$

The quantity $\mathcal T_1$ is a sum of transmissions over channels. To see this, impose periodic boundary conditions along the interface. The wavevector component $\mathbf k_\parallel$ parallel to the interface then takes discrete values with density $A/(2\pi)^2$. At a fixed frequency, each $\mathbf k_\parallel$ with $k_\parallel<k_{1j}$ belongs to one wave of branch $j$ that travels towards the interface. Such a wave is one incoming channel.

From $k_\parallel^2=k_{1j}^2(1-\mu^2)$ follows $k_\parallel\,|dk_\parallel|=k_{1j}^2\,\mu\,d\mu$. For large $A$ the sum over the channels of one branch becomes
$$\sum_{\mathbf k_\parallel}\alpha_{1j}=\frac{A}{(2\pi)^2}\int_0^1 2\pi k_{1j}^2\,\mu\,\alpha_{1j}\,d\mu=\frac{A}{2\pi}\,k_{1j}^2\,\Gamma_{1j},$$
which is the corresponding term in (6). Equation (6) is thus a Landauer expression: each channel carries the energy $\hbar\omega$ at the rate $n\,d\omega/2\pi$, weighted by its transmission.

## 4. Equality of the two directions

The flux from solid 2 into solid 1 has the form (6) with $T_2$ and $\mathcal T_2$. Conservation of energy suffices to show that $\mathcal T_1=\mathcal T_2$.

At frequency $\omega$ let solid 1 have $N_1$ incoming channels and solid 2 have $N_2$. Reversal of the wavevector maps incoming waves on outgoing waves of the same solid, so the numbers of outgoing channels are also $N_1$ and $N_2$. Normalise the amplitudes such that the squared magnitude of each is the energy current in its channel. The outgoing amplitudes follow from the incoming ones through a square matrix
$$S=\begin{pmatrix} r & t'\\ t & r'\end{pmatrix},$$
where $r$ and $t$ describe reflection and transmission of waves from solid 1, and $r'$ and $t'$ those of waves from solid 2.

The outgoing current equals the incoming current for every set of incoming amplitudes, hence $S^\dagger S=1$. For a finite square matrix this implies $SS^\dagger=1$. The upper left blocks of these two relations read
$$r^\dagger r+t^\dagger t=1,\qquad rr^\dagger+t't'^\dagger=1.$$
Both unit matrices have dimension $N_1$, and $\mathrm{Tr}\,r^\dagger r=\mathrm{Tr}\,rr^\dagger$. Taking traces therefore gives
$$\mathcal T_1=\mathrm{Tr}\,t^\dagger t=N_1-\mathrm{Tr}\,r^\dagger r=\mathrm{Tr}\,t't'^\dagger=\mathcal T_2\equiv\mathcal T. \tag{7}$$
In terms of the flux-weighted transmissions, this is
$$\sum_jk_{1j}^2\,\Gamma_{1j}=\sum_jk_{2j}^2\,\Gamma_{2j}\qquad\text{at each }\omega. \tag{8}$$
The equality concerns the sums over branches. The argument covers flat and rough interfaces, because $S$ may connect any $\mathbf k_\parallel$ with any other.

## 5. The conductance

By (6) and (7) the net flux is
$$q=\frac1A\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,\mathcal T(\omega)\,\bigl[n(\omega,T_1)-n(\omega,T_2)\bigr]. \tag{9}$$
It vanishes at equal temperatures. Since $\mathcal T$ does not depend on temperature, the limit (3) replaces the difference quotient of $n$ by its derivative:
$$G=\frac1A\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,\frac{\partial n}{\partial T}\,\mathcal T(\omega). \tag{10}$$
Equations (5) and (6) bring this back to the properties of solid 1:
$$\boxed{\,G=\frac12\sum_j\int_0^\infty d\omega\,\hbar\omega\,v_{1j}D_{1j}\,\frac{\partial n}{\partial T}\,\Gamma_{1j}(\omega)\,} \tag{11}$$
By (8) the same value results when the index 1 is replaced by 2 throughout.

## 6. Debye solids at low temperature

Now let both solids be Debye solids. Branch $j$ of solid $i$ has $\omega=c_{ij}k$ with a constant sound speed $c_{ij}$, up to a cutoff $k_B\Theta_i/\hbar$ common to its branches. Then $v_{ij}=c_{ij}$, and (5) gives
$$D_{ij}=\frac{\omega^2}{2\pi^2c_{ij}^3}.$$
Let $\Theta_m$ be the smaller of $\Theta_1$ and $\Theta_2$. Above $k_B\Theta_m/\hbar$ one solid has no states, and elastic scattering then transmits nothing. Below this frequency let $\Gamma_{ij}$ be independent of $\omega$. The contacts of Section 7 have this property.

Equation (11) becomes
$$G=\frac{1}{4\pi^2}\sum_j\frac{\Gamma_{1j}}{c_{1j}^2}\int_0^{k_B\Theta_m/\hbar}\hbar\omega^3\,\frac{\partial n}{\partial T}\,d\omega. \tag{12}$$
With $x=\hbar\omega/k_BT$, differentiation of (1) gives
$$\frac{\partial n}{\partial T}=\frac{x}{T}\,\frac{e^x}{(e^x-1)^2}.$$
The substitution $\omega=k_BTx/\hbar$ supplies four factors $k_BT/\hbar$, three from $\omega^3$ and one from $d\omega$. The frequency integral is therefore
$$\frac{k_B^4T^3}{\hbar^3}\,J(X),\qquad J(X)=\int_0^X\frac{x^4e^x}{(e^x-1)^2}\,dx,\qquad X=\frac{\Theta_m}{T}. \tag{13}$$

For $T\ll\Theta_m$ the upper limit tends to infinity. The geometric series $1/(e^x-1)=\sum_{m\ge1}e^{-mx}$, differentiated with respect to $x$, gives
$$\frac{e^x}{(e^x-1)^2}=\sum_{m=1}^\infty m\,e^{-mx}.$$
All terms are positive, so the sum and the integral may be exchanged:
$$J(\infty)=\sum_{m=1}^\infty m\,\frac{4!}{m^5}=24\sum_{m=1}^\infty\frac1{m^4}=24\cdot\frac{\pi^4}{90}=\frac{4\pi^4}{15}. \tag{14}$$
Insertion of (13) and (14) into (12) yields the low-temperature law
$$\boxed{\,G=B\,T^3\sum_j\frac{\Gamma_{1j}}{c_{1j}^2},\qquad B=\frac{\pi^2k_B^4}{15\,\hbar^3}\,} \tag{15}$$
The prefactor is $B=$ 2.04 × 10¹⁰ W s⁻² K⁻⁴.

**Error from the cutoff.** The replacement of $J(X)$ by $J(\infty)$ adds the tail of the integral beyond $X$. For $x\ge X$,
$$\frac{e^x}{(e^x-1)^2}=\frac{e^{-x}}{(1-e^{-x})^2}\le\frac{e^{-x}}{(1-e^{-X})^2}.$$
Four integrations by parts of $x^4e^{-x}$ then bound the relative error $\delta=1-J(X)/J(\infty)$:
$$0<\delta\le\frac{15}{4\pi^4}\,\frac{e^{-X}\,(X^4+4X^3+12X^2+24X+24)}{(1-e^{-X})^2}. \tag{16}$$
The bound tends to zero as $X\to\infty$, which proves the $T^3$ law under the stated premises.

**Check with photons.** The counting in Sections 2 to 5 uses bosons with a given dispersion and applies equally to light. Two polarisations with the speed of light $c_0$ and full transmission, $\Gamma=\tfrac12$, turn (15) into
$$G=\frac{\pi^2k_B^4}{15\,\hbar^3c_0^2}\,T^3=4\sigma T^3,$$
where $\sigma$ is the Stefan–Boltzmann constant. This is the temperature derivative of the black-body flux $\sigma T^4$.

**Finite temperature difference.** By (9) the net flux is a function of $T_1$ minus the same function of $T_2$, and by (3) the derivative of this function is $G$. Integration of (15) gives
$$q=\frac B4\,\bigl(T_1^4-T_2^4\bigr)\sum_j\frac{\Gamma_{1j}}{c_{1j}^2}. \tag{17}$$

## 7. Two contacts with frequency-independent transmission

**Flat bonded contact.** Consider isotropic elastic half-spaces and shear waves polarised parallel to the interface and perpendicular to the plane of incidence. In solid $i$ let $\rho_i$ be the density, $c_i$ the shear speed and $Z_i=\rho_ic_i$. An incident wave of unit amplitude produces a reflected amplitude $r$ and a transmitted amplitude $t$. Continuity of the displacement gives $1+r=t$.

The shear traction is $\rho_ic_i^2\,\partial u/\partial z$. For a wave with normal wavenumber $\omega\mu_i/c_i$ its magnitude is proportional to $\omega Z_i\mu_i$. Continuity of the traction gives $Z_1\mu_1(1-r)=Z_2\mu_2t$. Elimination of $t$ leads to
$$r=\frac{Z_1\mu_1-Z_2\mu_2}{Z_1\mu_1+Z_2\mu_2},\qquad
\alpha=1-r^2=\frac{4Z_1\mu_1Z_2\mu_2}{(Z_1\mu_1+Z_2\mu_2)^2}. \tag{18}$$
The cosines are linked by the conservation of $k_\parallel$:
$$\frac{1-\mu_1^2}{c_1^2}=\frac{1-\mu_2^2}{c_2^2}. \tag{19}$$
Where (19) has no real solution $\mu_2$, the wave in solid 2 decays away from the interface, $|r|=1$ and $\alpha=0$. The frequency appears in neither (18) nor (19), so $\Gamma$ is independent of $\omega$.

The contact also confirms (8). Expression (18) is unchanged when the solids are exchanged, and differentiation of (19) gives $\mu_1d\mu_1/c_1^2=\mu_2d\mu_2/c_2^2$. Integration of $\alpha$ with these equal weights gives $\Gamma_1/c_1^2=\Gamma_2/c_2^2$.

**Diffuse contact.** Suppose instead that a phonon loses all memory of its branch, direction and side of origin at the interface. Below the smaller cutoff it then leaves into solid 2 with a probability that is the same for incidence from either side. This probability is the transmission $\alpha_1$ for phonons from solid 1 and the reflection $1-\alpha_2$ for phonons from solid 2. Hence $\alpha_1+\alpha_2=1$. Neither transmission depends on $\mu$ or $j$, so (2) gives $\Gamma_{ij}=\alpha_i/2$.

Define $S_i=\sum_jc_{ij}^{-2}$. With $k_{ij}=\omega/c_{ij}$, relation (8) reduces to $\alpha_1S_1=\alpha_2S_2=(1-\alpha_1)S_2$, and therefore
$$\alpha_1=\frac{S_2}{S_1+S_2},\qquad \alpha_2=\frac{S_1}{S_1+S_2}. \tag{20}$$
These values do not depend on frequency. Insertion into (15) gives
$$G=\frac B2\,T^3\,\frac{S_1S_2}{S_1+S_2},\qquad
R_K=\frac{2}{B\,T^3}\left(\frac1{S_1}+\frac1{S_2}\right). \tag{21}$$
The resistance is a sum of one term from each solid. The solid with the smaller $S_i$, which has fewer channels at a given frequency, contributes the larger term.

## 8. Illustration: a Rh:Fe film on sapphire

A Rh:Fe film lies on sapphire at 10 K. Sapphire is solid 1 and the film is solid 2. The contact is taken as diffuse, and both sides are treated as half-spaces with isotropic Debye spectra.

**Sapphire.** The compiled lattice constants are $a=$ 4.7589 Å and $c=$ 12.991 Å (Lallet 2009). The hexagonal cell of the corundum structure has the volume $\tfrac{\sqrt3}{2}a^2c$ and holds six formula units Al₂O₃. With atomic masses of 26.982 amu for Al and 15.999 amu for O, the density is
$$\rho=\frac{6\,(2m_{\rm Al}+3m_{\rm O})}{\tfrac{\sqrt3}{2}a^2c},$$
which gives 3990 kg/m³.

For a wave along the threefold axis, symmetry makes the axis one polarisation direction and leaves the two perpendicular polarisations degenerate. Their speeds are $c_L=\sqrt{C_{33}/\rho}$ and $c_T=\sqrt{C_{44}/\rho}$. The compiled constants $C_{33}=$ 500.9 GPa and $C_{44}=$ 146.8 GPa (Oses 2018) give $c_L=$ 11.2 km/s and $c_T=$ 6.07 km/s. The model assigns these speeds to all directions and uses the compiled data unchanged at the temperature of the example.

**Film.** The film is represented by a model metal with an assumed longitudinal speed of 6 km/s, an assumed transverse speed of 3.5 km/s for both transverse branches, and an assumed Debye temperature of 400 K. The results below are therefore those of the model.

**Cutoff.** The compiled Debye temperature of sapphire is 1047 K (Wikipedia), so the film sets the smaller cutoff and $X=\Theta_m/T=$ 40. The bound (16) on the relative error of the $T^3$ law is 4.6 × 10⁻¹³.

**Conductance.** One longitudinal and two transverse branches give $S_i=c_L^{-2}+2c_T^{-2}$ for each solid. Equations (20) and (21) then yield the following values.

| Quantity | Value | Unit |
|---|---|---|
| $S_1$ (sapphire) | 0.0623 | s²/km² |
| $S_2$ (film) | 0.191 | s²/km² |
| $\alpha_1$ (sapphire to film) | 0.754 | – |
| $\alpha_2$ (film to sapphire) | 0.246 | – |
| $G/T^3$ | 479 | W m⁻² K⁻⁴ |
| $G$ | 4.79 × 10⁵ | W m⁻² K⁻¹ |
| $R_K$ | 2.09 | mm² K/W |

Sapphire has the smaller $S_i$ and contributes the larger part of the resistance.

A heat flux of 1 mW/mm² from the film into the sapphire requires the temperature step $\Delta T=qR_K=$ 2.09 mK. This is less than a thousandth of $T$, and the difference of fourth powers in (17) gives the same step to within one part in a thousand.